**Terrace width and 3C island nucleation in SiC epitaxy**

The program tests the peak supersaturation \(\alpha_{\max}-1=[n_0RL\lambda/(2hDn_{\rm eq})]\tanh(L/4\lambda)\) and the terrace width at which it reaches the nucleation threshold \(\alpha_c\). Here \(R\) is the growth rate, \(L\) the terrace width, \(h\) the bilayer height, \(n_0\) the silicon site density, \(D\) the adatom diffusion constant, \(\lambda\) the diffusion length and \(n_{\rm eq}\) the adatom density at a step. A finite-difference solution is asserted to agree with the terrace profile, step uptake and peak supersaturation, the last also for slow attachment, and to give the same width limit. A recursively solved chain of cluster sizes is asserted to reproduce the closed nucleation rate. Further assertions cover the short-terrace limit, terrace averaging, a lone wide terrace, step motion and regular step bunches. For the chosen model parameters at 1873 K and 10 µm/h, the output gives \(\alpha_c=2.03\), a maximum width of 139 nm and a minimum off-angle of 0.10°. The width changes to 515 nm at 1 µm/h and 45 nm at 100 µm/h, with the surface parameters held fixed.

## Numerical verification

```python
"""Widest SiC terrace whose peak 2D island nucleation rate meets a set limit.

Result under test: at growth rate R the peak adatom supersaturation is
  alpha_max - 1 = R n0 L / (2 h D neq) * lam * tanh(L / (4 lam)),
and the island nucleation rate is
  I = D neq alpha sqrt(n0 ln alpha) / a * exp(-b^2 / (4 ln alpha)).
The width limit L_max makes I(alpha_max) equal to N_max R / d.
Symbols: L terrace width, h bilayer height, a lattice constant,
n0 Si sites per area, D diffusion constant, tau desorption time,
lam = sqrt(D tau), neq adatom density at steps, gamma edge free energy,
b = 2 gamma sqrt(pi/n0)/kT, N_max allowed islands per area, d film thickness.
Internal units: nm, s, eV, K. Surface parameters are round model values.
"""
import numpy as np
from scipy.constants import k, e
from scipy.optimize import brentq

KB = k / e
T = 1873.0
a, h = 0.308, 0.252
n0 = 2 / (np.sqrt(3) * a**2)
D = 2.5e8
tau = 4.0e-5
neq = 1e-4 * n0
gamma = 2.0
R = 1e4 / 3600
d = 1e4
N_max = 1e-14
lam = np.sqrt(D * tau)


def edge_parameter(temp=T, edge=gamma):
    return 2 * edge * np.sqrt(np.pi / n0) / (KB * temp)


def island_rate(alpha):
    s = np.maximum(np.log(alpha), 1e-12)
    b = edge_parameter()
    return D * neq * alpha * np.sqrt(n0 * s) / a * np.exp(-b**2 / (4 * s))


def peak_excess(width, rate=R, diff=D, dens=neq, life=tau, kin=0.0):
    length = np.sqrt(diff * life)
    return (rate * n0 * width / (2 * h * diff * dens)
            * (length * np.tanh(width / (4 * length)) + kin))


def width_limit(rate=R, temp=T, edge=gamma, diff=D, dens=neq, life=tau,
                kin=0.0, factor=1.0, stacking=0.0):
    """Return critical alpha and widest terrace; stacking is eV per SiC pair."""
    b = edge_parameter(temp, edge)
    shift = stacking / (KB * temp)
    log_ratio = np.log(factor * diff * dens * np.sqrt(n0) / a
                       / (N_max * rate / d))
    s = brentq(lambda q: log_ratio + q + shift + 0.5 * np.log(q)
               - b**2 / (4 * q), 1e-2, 20)
    alpha = np.exp(s + shift)
    width = brentq(lambda w: peak_excess(w, rate, diff, dens, life, kin)
                   - (alpha - 1), 1e-4, 1e7)
    return alpha, width


def numerical_terrace(width, kin=0.0, velocity=0.0, points=401):
    """Finite-difference excess density and step uptake for unit net flux."""
    x = np.linspace(-width / 2, width / 2, points)
    dx = x[1] - x[0]
    A = np.zeros((points, points))
    i = np.arange(1, points - 1)
    A[i, i - 1] = D / dx**2 - velocity / (2 * dx)
    A[i, i] = -2 * D / dx**2 - 1 / tau
    A[i, i + 1] = D / dx**2 + velocity / (2 * dx)
    left = np.array([-3.0, 4.0, -1.0]) / (2 * dx)
    right = np.array([1.0, -4.0, 3.0]) / (2 * dx)
    A[0, 0] = A[-1, -1] = 1.0
    A[0, :3] -= kin * left
    A[-1, -3:] += kin * right
    source = -np.ones(points)
    source[0] = source[-1] = 0.0
    w = np.linalg.solve(A, source)
    uptake = D * (left @ w[:3] - right @ w[-3:])
    return x, w, uptake


def numerical_peak(width, kin=0.0, velocity=0.0):
    """Peak excess supersaturation when the steps deliver growth rate R."""
    _, w, uptake = numerical_terrace(width, kin, velocity)
    return w.max() * (n0 * R * width / h) / uptake / neq


def chain_rate(alpha, largest=2000):
    """Solve the steady cluster chain by recursion from its absorbing end."""
    s, b = np.log(alpha), edge_parameter()
    size = np.arange(1, largest + 1)
    energy = -s * size + b * np.sqrt(size)
    attach = 2 * D * neq * alpha * np.sqrt(np.pi * size / n0) / a
    population = 0.0
    for j in range(largest - 2, -1, -1):
        detach = attach[j] * np.exp(energy[j + 1] - energy[j])
        population = (1.0 + detach * population) / attach[j]
    return n0 * np.exp(-energy[0]) / population


def mean_film_islands(width):
    """Island density in the film from the rate averaged over the terrace."""
    x = np.linspace(-width / 2, width / 2, 4001)
    u = width / (2 * lam)
    excess = (R * n0 * width * lam / (2 * h * D * neq)
              * (np.cosh(u) - np.cosh(x / lam)) / np.sinh(u))
    rates = island_rate(1 + np.maximum(excess, 0))
    average = np.sum((rates[1:] + rates[:-1]) / 2) / (len(x) - 1)
    return average * d / R


alpha_c, L_max = width_limit()
sigma_c = alpha_c - 1
s_c, b = np.log(alpha_c), edge_parameter()
i_star = (b / (2 * s_c))**2
r_star = np.sqrt(i_star / (np.pi * n0))
barrier = b**2 / (4 * s_c)

# Terrace profile and peak from the differential equation.
for width in (20.0, L_max, 600.0):
    x, w, uptake = numerical_terrace(width)
    profile = tau * (1 - np.cosh(x / lam) / np.cosh(width / (2 * lam)))
    assert np.max(np.abs(w - profile)) < 1e-3 * profile.max()
    assert abs(uptake / (2 * lam * np.tanh(width / (2 * lam))) - 1) < 1e-3
    assert abs(numerical_peak(width) / peak_excess(width) - 1) < 1e-3
    assert abs(numerical_peak(width, 10.0)
               / peak_excess(width, kin=10.0) - 1) < 1e-3

# Nucleation barrier and rate from discrete clusters.
sizes = np.arange(1, 2001)
energies = -s_c * sizes + b * np.sqrt(sizes)
assert abs(energies.max() / barrier - 1) < 1e-3
assert abs(sizes[energies.argmax()] - i_star) <= 1
for alpha in (alpha_c, 3.0):
    assert abs(chain_rate(alpha) / island_rate(alpha) - 1) < 1e-5
assert abs(chain_rate(alpha_c) / (N_max * R / d) - 1) < 1e-5

# Width limit found again with the numerical terrace solution.
L_numeric = brentq(lambda q: numerical_peak(q) - sigma_c, 10, 1000)
assert abs(L_numeric / L_max - 1) < 1e-3

# Short-terrace law: for ideally absorbing steps a lower bound,
# approached for slow desorption.
L_short = np.sqrt(8 * D * neq * h * sigma_c / (n0 * R))
assert L_short < L_max
L_slow = width_limit(life=1e4 * tau)[1]
assert abs(L_slow / L_short - 1) < 1e-3

# Averaging over the terrace must relax the peak criterion.
islands_at_limit = mean_film_islands(L_max)
assert islands_at_limit < N_max
L_average = brentq(lambda q: np.log(mean_film_islands(q) / N_max),
                   L_max, 3 * L_max)
assert L_average > L_max

# One wide terrace at the flux used for a regular four-degree step train.
slope = np.tan(np.radians(4.0))
L_four = h / slope
u_four = L_four / (2 * lam)
net_flux = n0 * R / h * u_four / np.tanh(u_four)
S = net_flux * tau / neq
L_lone = 2 * lam * np.arccosh(S / (S - sigma_c))
lone_peak = numerical_terrace(L_lone)[1].max() * net_flux / neq
assert abs(lone_peak / sigma_c - 1) < 1e-3

# Step motion in the frame of the moving steps.
velocity = R * L_max / h
peclet = velocity * L_max / D
moving = numerical_peak(L_max, velocity=velocity)
assert abs(moving / numerical_peak(L_max) - 1) < 1e-3

# Bunched steps with the same mean slope.
bunch = int(np.floor(L_max * slope / h))
assert peak_excess(bunch * L_four) <= sigma_c
assert peak_excess((bunch + 1) * L_four) > sigma_c

# Prefactor uncertainties and a colder surface.
small_cluster = neq / (n0 * np.exp(-b))
capture = 1 + r_star / a * np.log(L_max / (2 * r_star))
attempt = 1e13
E_diff = KB * T * np.log(a**2 * attempt / (4 * D))
E_form = KB * T * np.log(n0 / neq)
E_des = KB * T * np.log(attempt * tau)
T_cold = T - 100
cold = 1 / (KB * T_cold) - 1 / (KB * T)
alpha_cold, L_cold = width_limit(
    temp=T_cold, diff=D * np.exp(-E_diff * cold),
    dens=neq * np.exp(-E_form * cold), life=tau * np.exp(E_des * cold))

u = L_max / (2 * lam)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("temperature", T, "K")
show("thermal energy kT", KB * T, "eV")
show("lattice constant a", a, "nm")
show("bilayer height h", h, "nm")
show("site density n0", n0, "nm^-2")
show("diffusion constant D", D * 1e-14, "cm^2/s")
show("desorption time tau", tau * 1e6, "us")
show("diffusion length lambda", lam, "nm")
show("equilibrium coverage neq/n0", neq / n0)
show("equilibrium density neq", neq, "nm^-2")
show("edge free energy gamma", gamma, "eV/nm")
show("growth rate R", R * 3.6, "um/h")
show("growth rate R in nm/s", R, "nm/s")
show("film thickness d", d / 1000, "um")
show("allowed island density", N_max * 1e14, "cm^-2")
show("allowed nucleation rate", N_max * R / d * 1e14, "cm^-2 s^-1")
show("edge parameter b", b)
show("critical supersaturation ratio alpha_c", alpha_c)
show("ln alpha_c", s_c)
show("barrier over kT", barrier)
show("critical nucleus size", i_star, "SiC pairs")
show("critical nucleus radius", r_star, "nm")
show("growth flux n0 R/h", n0 * R / h, "nm^-2 s^-1")
show("equilibrium desorption flux", neq / tau, "nm^-2 s^-1")
show("maximum terrace width L_max", L_max, "nm")
show("L_max from finite differences", L_numeric, "nm")
show("short-terrace estimate", L_short, "nm")
show("minimum off-angle", np.degrees(np.arctan(h / L_max)), "deg")
show("net flux lost to desorption at L_max", 100 * (1 - np.tanh(u) / u), "%")
show("terrace width at 4 deg, single steps", L_four, "nm")
show("alpha_max - 1 at 4 deg", peak_excess(L_four))
show("largest regular bunch at 4 deg", bunch, "bilayers")
show("height of that bunch", bunch * h, "nm")
show("lone wide terrace limit at 4 deg flux", L_lone, "nm")
for speed in (1, 100):
    other_alpha, other_width = width_limit(rate=speed * 1000 / 3600)
    show(f"alpha_c at {speed} um/h", other_alpha)
    show(f"L_max at {speed} um/h", other_width, "nm")
show("mean island density at L_max", islands_at_limit * 1e14, "cm^-2")
show("width limit with terrace averaging", L_average, "nm")
show("step-motion ratio vL/D", peclet)
show("L_max with attachment length 10 nm", width_limit(kin=10.0)[1], "nm")
show("small-cluster rate factor", small_cluster)
show("L_max, rate times that factor", width_limit(factor=small_cluster)[1], "nm")
show("diffusion-limited capture factor", capture)
show("L_max, rate over that factor", width_limit(factor=1 / capture)[1], "nm")
show("L_max, gamma 10% lower", width_limit(edge=0.9 * gamma)[1], "nm")
show("L_max, gamma 10% higher", width_limit(edge=1.1 * gamma)[1], "nm")
show("L_max, 3C favoured by 5 meV/pair", width_limit(stacking=-0.005)[1], "nm")
show("attempt frequency for thermal scaling", attempt, "s^-1")
show("diffusion barrier", E_diff, "eV")
show("adatom formation energy", E_form, "eV")
show("desorption energy", E_des, "eV")
show("colder surface temperature", T_cold, "K")
show("alpha_c on colder surface", alpha_cold)
show("L_max on colder surface", L_cold, "nm")
print("OK")
```

It prints:

```
temperature: 1873 K
thermal energy kT: 0.1614 eV
lattice constant a: 0.308 nm
bilayer height h: 0.252 nm
site density n0: 12.17 nm^-2
diffusion constant D: 2.5e-06 cm^2/s
desorption time tau: 40 us
diffusion length lambda: 100 nm
equilibrium coverage neq/n0: 0.0001
equilibrium density neq: 0.001217 nm^-2
edge free energy gamma: 2 eV/nm
growth rate R: 10 um/h
growth rate R in nm/s: 2.778 nm/s
film thickness d: 10 um
allowed island density: 1 cm^-2
allowed nucleation rate: 0.0002778 cm^-2 s^-1
edge parameter b: 12.59
critical supersaturation ratio alpha_c: 2.029
ln alpha_c: 0.7075
barrier over kT: 56.01
critical nucleus size: 79.17 SiC pairs
critical nucleus radius: 1.439 nm
growth flux n0 R/h: 134.2 nm^-2 s^-1
equilibrium desorption flux: 30.43 nm^-2 s^-1
maximum terrace width L_max: 139.3 nm
L_max from finite differences: 139.3 nm
short-terrace estimate: 136.6 nm
minimum off-angle: 0.1036 deg
net flux lost to desorption at L_max: 13.56 %
terrace width at 4 deg, single steps: 3.604 nm
alpha_max - 1 at 4 deg: 0.0007158
largest regular bunch at 4 deg: 38 bilayers
height of that bunch: 9.576 nm
lone wide terrace limit at 4 deg flux: 152.3 nm
alpha_c at 1 um/h: 1.974
L_max at 1 um/h: 514.8 nm
alpha_c at 100 um/h: 2.09
L_max at 100 um/h: 44.56 nm
mean island density at L_max: 0.1387 cm^-2
width limit with terrace averaging: 142.9 nm
step-motion ratio vL/D: 0.0008562
L_max with attachment length 10 nm: 119.6 nm
small-cluster rate factor: 29.37
L_max, rate times that factor: 133.7 nm
diffusion-limited capture factor: 19.13
L_max, rate over that factor: 144.9 nm
L_max, gamma 10% lower: 120.6 nm
L_max, gamma 10% higher: 160.3 nm
L_max, 3C favoured by 5 meV/pair: 135 nm
attempt frequency for thermal scaling: 1e+13 s^-1
diffusion barrier: 1.106 eV
adatom formation energy: 1.487 eV
desorption energy: 3.197 eV
colder surface temperature: 1773 K
alpha_c on colder surface: 2.226
L_max on colder surface: 95.25 nm
OK
```
